# Pressure Derivative of the Cubic Bulk Modulus from Third-Order Elastic Constants

## 1. What symmetry and dimensions fix

Let $K$ be the bulk modulus of a cubic crystal and $P$ the pressure. The derivative $K'=dK/dP$ is a pure number. It measures how stiffness changes with compression, so it needs the energy to third order in strain. The third-order constants can enter only linearly, because the third derivative of the energy at a point is linear in them. They are energy densities, as $K$ is, so they must be divided by $K$.

Uniform compression treats the three cube axes alike. It therefore selects one combination of third-order constants, the one obtained by setting all three normal strains equal. Call it $S$. At zero pressure the answer must have the form

$$K'=a+b\,\frac{S}{K},$$

where $a$ and $b$ are numbers that depend on how strain is measured. For Lagrangian strain the result will be $a=0$, $b=-1/9$:

$$\boxed{K'=-\frac{C_{111}+6C_{112}+2C_{123}}{9K}},\qquad K=\frac{C_{11}+2C_{12}}{3}.\tag{1}$$

Three conditions belong to (1).

- The reference state is at zero pressure. Section 5 removes this restriction.
- The point group is 432, $\bar43m$ or $m\bar3m$. The groups 23 and $m\bar3$ need one more constant.
- All constants refer to one thermodynamic condition: a static lattice, a fixed temperature with the Helmholtz energy as potential, or a fixed entropy with the internal energy as potential. The derivative $K'$ is taken under the same condition. Atoms inside the cell are relaxed at each strain.

## 2. Strain, energy and constants

Let $F$ be the matrix that carries reference vectors into deformed ones. A rotation $Q$ after the deformation changes $F$ to $QF$ but cannot change the energy. Since $(QF)^TQF=F^TF$, the energy may be written as a function of the Lagrangian strain

$$\eta=\tfrac12(F^TF-1).$$

Let $U$ be the energy per unit volume of the reference state. In Voigt notation $\eta_1,\eta_2,\eta_3$ are the normal strains, and $\eta_4=2\eta_{23}$ and its partners are the shears. The Brugger constants are plain derivatives at $\eta=0$:

$$C_{ij}=\frac{\partial^2U}{\partial\eta_i\partial\eta_j},\qquad C_{ijk}=\frac{\partial^3U}{\partial\eta_i\partial\eta_j\partial\eta_k}.$$

About an unstressed state the Taylor series is

$$U=U_0+\frac12\sum_{ij}C_{ij}\eta_i\eta_j+\frac16\sum_{ijk}C_{ijk}\eta_i\eta_j\eta_k+\dots\tag{2}$$

For a uniform stretch $F=\lambda 1$ the shears vanish and

$$\eta_1=\eta_2=\eta_3=e,\qquad e=\frac{\lambda^2-1}{2}.$$

The indices in (2) then run over 1, 2, 3 only.

**Second order.** There are three terms of type $C_{11}$ and six of type $C_{12}$:

$$\frac12(3C_{11}+6C_{12})e^2=\frac32(C_{11}+2C_{12})e^2.$$

**Third order.** The 27 ordered index triples divide as follows.

- Three have equal indices: 111, 222, 333.
- Eighteen have exactly two equal indices: six choices of the repeated and the single index, times three positions for the single one.
- Six have all indices different.

The threefold axis along the cube diagonal cycles $1\to2\to3\to1$. It gives $C_{111}=C_{222}=C_{333}$, $C_{112}=C_{223}=C_{331}$ and $C_{113}=C_{221}=C_{332}$. In the three higher cubic groups an operation also exchanges two cube axes, for example a quarter turn in 432. This makes $C_{112}=C_{221}$, so the last two families coincide. The cubic term becomes

$$\frac16(3C_{111}+18C_{112}+6C_{123})e^3=\frac12Se^3,$$
$$S=C_{111}+6C_{112}+2C_{123}.\tag{3}$$

The weights 1, 6 and 2 are thus the counts 3, 18 and 6 divided by three.

**The lower cubic groups.** In 23 and $m\bar3$ no operation exchanges two axes, and the two families remain distinct with nine ordered triples each. Then

$$S=C_{111}+3C_{112}+3C_{113}+2C_{123}.$$

The rest of the derivation uses only $S$ and is unchanged. Both forms of $S$ were tested by averaging a random third-order tensor over the 24 rotations of 432 and the 12 rotations of 23.

## 3. Pressure and bulk modulus at finite strain

The volume ratio is $J=V/V_0=\lambda^3$. Work done by the pressure gives $dU=-P\,dJ$. From the definition of $e$ we have $de=\lambda\,d\lambda$, so $dJ=3\lambda^2d\lambda=3\lambda\,de$. With primes on $U$ denoting derivatives by $e$,

$$P=-\frac{U'}{3\lambda}.\tag{4}$$

The bulk modulus is $K=-V\,dP/dV=-J\,dP/dJ$, hence

$$K=-\frac{\lambda^3}{3\lambda}\frac{dP}{de}=-\frac{\lambda^2}{3}\frac{dP}{de}.\tag{5}$$

Differentiate (4), remembering that $d\lambda/de=1/\lambda$:

$$\frac{dP}{de}=-\frac{U''}{3\lambda}+\frac{U'}{3\lambda^2}\frac1\lambda=-\frac{U''}{3\lambda}+\frac{U'}{3\lambda^3}.$$

Insert this in (5) and use (4) to replace $U'$:

$$K=\frac{\lambda U''}{9}-\frac{U'}{9\lambda}=\frac{\lambda U''}{9}+\frac P3.\tag{6}$$

No truncation has been made so far. The factor $\lambda$ and the term $P/3$ are geometric: they come from turning derivatives by volume into derivatives by $e$. With $J$ itself as the variable, $P=-dU/dJ$ gives $K=J\,d^2U/dJ^2$, without a separate pressure term.

## 4. The result at zero pressure

At $e=0$ and $P=0$, equation (6) gives $K=U''/9$. The second-order term of section 2 has $U''=3(C_{11}+2C_{12})$, so $K=(C_{11}+2C_{12})/3$, and the energy is

$$U=U_0+\frac92Ke^2+\frac12Se^3+O(e^4).\tag{7}$$

Here and below, $K$ inside an expansion is its value in the reference state. From (7), $U''=9K$ and $U'''=3S$ at $e=0$. Differentiating (6) there, where $\lambda=1$ and $d\lambda/de=1$, gives

$$\frac{dK}{de}=\frac{U''}{9}+\frac{U'''}{9}+\frac13\frac{dP}{de}.$$

By (5), $dP/de=-3K$. Therefore

$$\frac{dK}{de}=K+\frac S3-K=\frac S3.$$

The two geometric contributions cancel, which is why $a=0$. Dividing,

$$K'=\frac{dK/de}{dP/de}=\frac{S/3}{-3K}=-\frac{S}{9K},$$

which is (1). A crystal that stiffens under pressure has $S<0$. Its energy then rises faster under compression, where $e^3<0$, than under an expansion with the same small $|e|$.

**Linear stretch instead of Lagrangian strain.** Put $\varepsilon=\lambda-1$, so $e=\varepsilon+\varepsilon^2/2$. Then $e^2=\varepsilon^2+\varepsilon^3+\dots$ and $e^3=\varepsilon^3+\dots$, and (7) becomes

$$U=U_0+\frac92K\varepsilon^2+\frac12(S+9K)\varepsilon^3+\dots$$

The cubic coefficient is now $S_\varepsilon=S+9K$, and

$$K'=1-\frac{S_\varepsilon}{9K}.\tag{8}$$

The form of section 1 is kept, but with $a=1$. If $S_\varepsilon$ were put into (1), the answer would be too small by one. The difference does not vanish for small strain, because it sits in the cubic coefficient itself.

**A solvable case.** Let the energy under uniform stretch be a repulsive minus an attractive power,

$$U=A\left(\frac{\lambda^{-n}}{n}-\frac{\lambda^{-m}}{m}\right),\qquad n>m>0,\ A>0.$$

At $\lambda=1$ the first derivative vanishes. The second is $A[(n+1)-(m+1)]=A(n-m)$, which equals $9K$. The third is

$$-A[(n+1)(n+2)-(m+1)(m+2)]=-A(n-m)(n+m+3),$$

which equals $3S_\varepsilon$. Hence $S_\varepsilon/(9K)=-(n+m+3)/3$, and (8) gives

$$K'=\frac{n+m+6}{3}.$$

In this model $K'$ depends on the steepness of the forces and not on their strength $A$. Another limit is an energy purely quadratic in $\varepsilon$, as for a network of unstretched harmonic springs under uniform stretch. Then $S_\varepsilon=0$ and $K'=1$. Springs that are linear in length still give a modulus that varies with pressure, because the geometry varies.

## 5. A reference state under pressure

Constants are often needed about a compressed state. Let its pressure be $P$, and define $e$, $U$ and all $C$'s relative to that state. Equation (4) at $e=0$ requires $U'=-3P$, so the energy acquires a linear term:

$$U=U_0-3Pe+\frac32(C_{11}+2C_{12})e^2+\frac12Se^3+\dots$$

Equation (6) at $e=0$ now gives

$$K=\frac{C_{11}+2C_{12}+P}{3}.\tag{9}$$

Write $B=(C_{11}+2C_{12})/3=K-P/3$. Then $U''=9B$ and $U'''=3S$, while (5) still gives $dP/de=-3K$. The derivative of (6) is

$$\frac{dK}{de}=B+\frac S3-K=\frac{S-P}{3},$$

and division by $-3K$ yields

$$\boxed{K'=\frac{P-S}{9K}}.\tag{10}$$

At $P=0$ this returns (1). The pressure enters twice, in the numerator and through (9) in $K$. Both effects are small when $P\ll K$ and $K'$ is of order one or more, since then $|S|\approx9K'K$ is much larger than $P$. For $K'=4$, for example, $|S|$ is about $36K$.

## 6. How far the cubic expansion reaches

Equation (1) is a statement about a derivative at one state, so higher terms of $U$ do not affect it. They do matter when (7) is used at finite compression. From (4) and (6), the truncated forms are

$$P\simeq-\frac{3Ke+\frac12Se^2}{\lambda},\qquad K(e)\simeq\lambda\left(K+\frac{Se}{3}\right)+\frac P3.\tag{11}$$

The first neglected term of $U$ is of order $e^4$. One derivative leaves an error $e^3$ in $P$, and two leave an error $e^2$ in $K$. For the crystal treated next, halving the strain from $e=-0.004$ to $-0.002$ gave measured orders of 3.01 and 2.01.

## 7. Worked example: a static model of LiF

**The model.** Hartree–Fock orbitals are computed for free Li$^+$ and F$^-$ and then frozen. The basis is nine s Gaussians for Li and the s and p functions of aug-cc-pVTZ for F. For a group of ions the occupied orbitals are collected in a matrix $C$. With orbital overlap $s=C^T\Sigma C$, where $\Sigma$ is the overlap matrix of the basis functions, the density matrix is $2Cs^{-1}C^T$. The factor $s^{-1}$ accounts for the non-orthogonality of orbitals on different ions.

The Hartree–Fock energy of this density, less the free-ion energies and the point-charge energy, defines the overlap energy $v(r)$ of a pair. The energy per LiF is

$$E=\frac{M}{d}+\sum_{\rm F}v_{\rm LiF}(r)+\frac12\sum_{\rm F'}v_{\rm FF}(r).$$

Here $d$ is the Li–F distance. The first sum runs over F neighbours of one Li, the second over F neighbours of one F. The number $M$ is the Coulomb sum for unit charges at $d=1$, equal to $-1.74756$ without strain. Li–F pairs are kept to $\sqrt3d$ and F–F pairs to $2d$. Under strain, a lattice vector $d\,\mathbf n$ has length $d\sqrt{\mathbf n^T(1+2\eta)\mathbf n}$, and $M$ changes accordingly.

Each rocksalt site is an inversion centre and remains one under homogeneous strain. Symmetry therefore forbids a force that would shift the two sublattices relative to each other, and no internal relaxation is needed.

**Equilibrium.** The energy is stationary at $d=4.0805$ bohr, a lattice constant $2d=0.432$ nm. The volume per LiF is $2d^3=135.9$ bohr$^3$. The nearest Li–F overlap energy is 0.0095 hartree. The F–F overlap energy at $\sqrt2d$ is slightly negative, $-0.0001$ hartree. This is possible because $v$ is measured from point charges: two interpenetrating anion clouds repel each other less than point charges do. That this effect outweighs the exchange repulsion here is a plausible reading; the two parts were not computed separately.

**Elastic constants.** Numerical derivatives of $E/(2d^3)$ with respect to separate normal strains give, in GPa,

$$C_{11}=99.04,\qquad C_{12}=45.02,$$
$$C_{111}=-1546.5,\quad C_{112}=-186.6,\quad C_{123}=63.1.$$

The bulk modulus is

$$K=\frac{99.04+2(45.02)}3=63.03\ \text{GPa}\quad(0.002142\ \text{hartree/bohr}^3).$$

The symmetry-weighted sum is

$$S=-1546.5-6(186.56)+2(63.08)=-2539.7\ \text{GPa},$$

and therefore

$$K'=\frac{2539.7}{9\times63.03}=4.477.$$

These digits belong to the chosen basis and cutoffs. Larger F bases lower $K$ by about 2%, to 61.7–61.9 GPa, and move $K'$ by up to 0.04; adding the next shells of pairs raises $K'$ by about 0.01. The three terms contribute $2.726$, $1.973$ and $-0.222$. Although $|C_{112}|$ is about an eighth of $|C_{111}|$, its weight of six makes its share 44% of the total.

**The independent road.** The same $E$ was evaluated for changes of volume alone, and the slope of $K$ against $P$ was taken between two nearby volumes. This gives 4.47737, equal in every printed digit to the value from the third-order constants. The agreement tests the relation, not the accuracy of the LiF model, since both roads use the same energy. The third derivative by linear stretch, put into (1), gives 3.477, lower by one as derived in section 4.

In the power-law picture with Coulomb attraction, $m=1$, this $K'$ corresponds to $n=3(4.477)-7=6.4$. That is an effective steepness of the repulsion, not a law obeyed by $v(r)$.

**Ten percent compression.** At $V/V_0=0.90$ the volume curve gives $P=8.41$ GPa and $K=98.69$ GPa. Constants recomputed about this state give $B=95.89$ GPa and $S=-3601.2$ GPa. Equation (9) gives $95.89+8.41/3=98.69$ GPa, as it should. Equation (10) gives

$$K'=\frac{8.41+3601.2}{9\times98.69}=4.064,$$

again in agreement with the volume curve. Leaving out both pressure terms gives $3601.2/(9\times95.89)=4.173$, which is 2.7% above the correct value.

The cubic expansion (11) about the uncompressed state, with $e=-0.0339$, predicts $P=8.15$ GPa and $K=91.29$ GPa. These are 3.0% and 7.5% below the direct values at the same volume. Both relative errors are of order $e^2$, because $P$ itself is of order $e$. A neglected term $ce^4$ in $U$ gives the relative error $4ce^2/(9K)$ in $P$ and $4ce^2/(3K)$ in $K$ to leading order. The second is three times the first, close to the ratio of 2.5 found here.

**One gigapascal.** Stresses of this order occur in some thin films on chips. The linear law gives $K+K'P=63.026+4.477=67.503$ GPa. The direct value is 67.47 GPa. At this pressure the curvature of $K(P)$ removes about 0.8% of the increase.

## 8. What the static pair model leaves out

Three effects were added to the static model, each on its own. Each time the lattice constant was relaxed again to zero pressure.

| Model | $2d$ (nm) | $K$ (GPa) | $K'$ |
|---|---|---|---|
| Static pairs | 0.432 | 63.0 | 4.48 |
| + Einstein vibrations, 300 K | 0.437 | 56.5 | 4.54 |
| + F–F dispersion | 0.429 | 65.0 | 4.47 |
| + two kinds of ion triplet | 0.417 | 64.1 | 4.14 |

**Vibrations.** Each ion of mass $m_\kappa$ moves in the field of its fixed neighbours, with

$$\omega_\kappa^2=\frac1{3m_\kappa}\sum_{\rm neighbours}\left(v''+\frac{2v'}r\right).$$

The point charges drop out because the Laplacian of $1/r$ vanishes away from its source. The vibrational free energy $\sum_\kappa3[\hbar\omega_\kappa/2+k_BT\ln(1-e^{-\hbar\omega_\kappa/k_BT})]$ is added to $E$. In this Einstein estimate it lowers $K$ by 10% and raises $K'$ by about 1%. The estimate ignores the coupling between moving ions, and the coupling matters: quasi-harmonic phonons of the same pair model, on a $6\times6\times6$ mesh of wave vectors, give $K$ near 49 GPa and $K'$ near 5.9 at 300 K. The row is therefore not a reliable value for the full effect of vibrations.

**Dispersion.** The term $-C_6/r^6$ between F ions uses a round coefficient, $C_6=15$ hartree bohr$^6$. It raises $K$ by 3% and hardly changes $K'$.

**Three-ion overlap.** The energy of a triplet is not the sum of its pair energies. The right-angled F–Li–F groups and the nearest F triangles together add $-0.0075$ hartree per LiF, some 13% of the nearest Li–F overlap energy, $6\times0.0095$ hartree. Of the three rows in the table this one changes $K'$ most, by $-0.34$ or 8%; coupled phonons in place of the Einstein row would change it more, and in the opposite direction. Other triplets, such as Li–F–Li and wider groups of F ions, are left out although they can be of similar size. The row therefore shows the scale of the effect, not its converged value. Even the first decimal of 4.477 therefore belongs to the pair model with its chosen orbital basis, and not to LiF.

**Adiabatic or isothermal.** Let $c_V$ be the heat capacity of the volume $V$. At constant entropy, $c_V\,dT/T+(\partial P/\partial T)_V\,dV=0$. Substituting this $dT$ in $dP=(\partial P/\partial V)_TdV+(\partial P/\partial T)_VdT$ gives

$$K_S=K_T+\frac{TV}{c_V}\left(\frac{\partial P}{\partial T}\right)_V^2.$$

In the Einstein model at 300 K the excess is 3.2% of $K_T$; with coupled phonons the same pair model gives about 7.6%. Sound waves yield adiabatic second-order constants. If their change is recorded while pressure is applied at fixed temperature, the resulting third-order constants are mixed, and (1) does not apply to them without correction.

## 9. Beside the real material

Real LiF has, roughly, a lattice constant of 0.40 nm, $K$ near 70 GPa and $K'$ near 5. The static model's lattice constant is 7 to 8% too large, which is far off for a structural length. Its $K$ and $K'$ are each about 10% below these figures, but the 70 GPa is an adiabatic room-temperature value. Against the static-lattice modulus, roughly 76 GPa, the static model is 15 to 20% low. Against the isothermal value, roughly 66 GPa, the Einstein row of section 8 is about 15% low. The three-ion terms included here improve the length but move $K'$ further away, so the fair value of $K'$ in the pair model probably owes something to cancelling errors. The remaining many-ion terms, deformation of the ions by the crystal and electron correlation beyond the dispersion estimate are untreated.

LiF is used in layers about a nanometre thick in organic light-emitting devices. A film on a substrate breaks the assumption of hydrostatic load: its stress $\sigma$, taken equal in both in-plane directions, acts in the plane and the surface is free. Consider a smooth scalar measure of stiffness that treats the three cube axes alike and equals $K(P)$ under pure pressure. Its first-order change is linear in the stress, and cubic symmetry allows one linear scalar, the trace. Only the mean pressure counts, which is $2|\sigma|/3$ for compressive plane stress. For $|\sigma|=1$ GPa the model's increase is then $4.48\times0.667=3.0$ GPa, not 4.5 GPa. In tension the change has the opposite sign. The stiffness along one chosen direction of the film need not follow this rule. The estimate holds to first order in stress for a defect-free cubic film thick enough for bulk constants to apply. A layer of a few atomic planes does not clearly meet that condition, and its surface contribution was not computed.

## Computed results

```
Li+ free-ion energy: -7.23588 hartree
F- free-ion energy: -99.45081 hartree
Point-charge lattice sum times d: -1.7475646
Li-F distance d: 4.0805 bohr
Lattice constant 2d: 0.4319 nm
Volume per LiF: 135.884 bohr^3
Li-F overlap energy at d: 0.009475 hartree
F-F overlap energy at sqrt(2) d: -0.000109 hartree
C11: 99.038 GPa
C12: 45.020 GPa
K from constants: 63.026 GPa
K from volume curve: 63.026 GPa
C111: -1546.486 GPa
C112: -186.563 GPa
C123: 63.077 GPa
S: -2539.711 GPa
K in atomic units: 0.0021422 hartree/bohr^3
Part of K' from C111: 2.7264
Part of K' from 6 C112: 1.9734
Part of K' from 2 C123: -0.2224
K' from third-order constants: 4.47737
K' from volume curve: 4.47737
K' if linear stretch is misused: 3.47737
Error order in strain, P and K: 3.013, 2.012
At V/V0 = 0.90: P = 8.410 GPa, K = 98.692 GPa
  (C11 + 2 C12)/3 there: 95.889 GPa
  S there: -3601.16 GPa
  K' from (P - S)/(9K): 4.06380
  K' from volume curve: 4.06380
  K' with pressure terms left out: 4.17285
  cubic expansion about V0: P = 8.155 GPa, K = 91.290 GPa
At P = 1.0 GPa: V/V0 = 0.98479
  K direct: 67.467 GPa
  K from K + K'P: 67.503 GPa
Dispersion coefficient chosen: 15.0 hartree bohr^6
With vibrations at 300 K: 2d = 0.4367 nm, K = 56.45 GPa, K' = 4.535
With F-F dispersion: 2d = 0.4289 nm, K = 64.96 GPa, K' = 4.469
With three-ion overlap: 2d = 0.4167 nm, K = 64.14 GPa, K' = 4.138
Three-ion overlap energy at d: -0.007457 hartree per LiF
Einstein quanta at V0, Li and F: 51.87, 33.23 meV
Adiabatic excess of K at 300 K: 3.19 percent
```
